# The rovibrational kinetic operator from the metric tensor by automatic differentiation, part 3

The complete rovibrational kinetic operator is computed at grid points from a routine for the atomic positions $\mathbf r_i(q)$ in a body frame. Jets (truncated Taylor polynomials) supply the derivatives, through third order for $U$. Hartree atomic units are used; repeated indices are summed; $k,l$ label internal coordinates, $\alpha,\beta$ body axes.

Step 4 of the algorithm inverts $g_{ab}=E_a\cdot E_b$ to get $G$. Here $E_a$ has components $\sqrt{m_i}R\mathbf t_{ia}$, $\mathbf t_{ik}=\partial_k\mathbf r_i$, $\mathbf t_{i\alpha}=\mathbf e_\alpha\times\mathbf r_i$, and $R$ rotates body to laboratory axes. With weight $\rho$, $w=\ln\rho$, $L=\ln(\det g/\rho^2)$ (subscripts on $w,L$ are derivatives), $\Psi=e^{-L/4}\psi$, $p_k=-i\partial_k$, $J_\alpha=-i\partial_\alpha$ and $\partial_\alpha F(R)=\frac{d}{dt}F(Re^{t[e_\alpha]_\times})_{t=0}$, the operator on $\psi$ is
$$T=\tfrac12\rho^{-1}p_k\rho G_{kl}p_l+\tfrac12\left(\rho^{-1}p_k\rho G_{k\alpha}J_\alpha+J_\alpha G_{\alpha k}p_k\right)+\tfrac12G_{\alpha\beta}J_\alpha J_\beta+U. \tag{4}$$
$$U=\tfrac18\left[(\partial_kG_{kl}+w_kG_{kl})L_l+G_{kl}L_{kl}\right]+\tfrac1{32}G_{kl}L_kL_l . \tag{8}$$

**Valence set** (bond lengths $r_j$, angle $\theta$, central atom 0; bisector frame, $z$ along the bisector, $y$ normal to the plane): $s,c=\sin\theta,\cos\theta$; $s_h,c_h=\sin\frac\theta2,\cos\frac\theta2$; $1/\mu_j=1/m_j+1/m_0$; $a_j=1/(\mu_jr_j^2)$; $A=a_1+a_2$; $b=1/(m_0r_1r_2)$; $M=\sum m_i$.
$$G_{jj}=\frac1{\mu_j},\quad G_{12}=\frac{c}{m_0},\quad G_{1\theta}=-\frac{s}{m_0r_2},\quad G_{2\theta}=-\frac{s}{m_0r_1},\quad G_{\theta\theta}=A-2bc,$$
$$G_{1y}=\frac{s}{2m_0r_2},\quad G_{2y}=-\frac{s}{2m_0r_1},\quad G_{\theta y}=\frac{a_1-a_2}2,\quad G_{yy}=\frac{A+2bc}4 . \tag{9}$$
$$G_{xx}=\frac{A+2b}{4c_h^2},\qquad G_{zz}=\frac{A-2b}{4s_h^2},\qquad G_{xz}=-\frac{a_1-a_2}{2s}. \tag{10}$$
$$\det g=\left(\frac{m_0m_1m_2}{M}\right)^3r_1^4r_2^4\sin^2\theta. \tag{11}$$
$$U_{\rho=\sin\theta}=-b\cos\theta. \tag{12}$$
$$U_{\rho=1}=-\frac{bc}2-\frac{G_{\theta\theta}}8(1+\csc^2\theta)=-\frac A8(1+\csc^2\theta)+\frac{b\cos^3\theta}{4\sin^2\theta}. \tag{13}$$

**SPF–cos set** $(1-r_e/r_1,\,1-r_e/r_2,\,\cos\theta)$, $\rho=1$:
$$U_{\rm SPF}=-3A-8bc+2A+4bc=-A-4b\cos\theta. \tag{14}$$

**Radau set** (lengths $R_j$, angle $\gamma$, parameter $\alpha=\sqrt{m_0/M}$): vibrational block $\operatorname{diag}(1/m_1,1/m_2,A')$, $A'=1/(m_1R_1^2)+1/(m_2R_2^2)$; $U=-A'(1+\csc^2\gamma)/8$ for $\rho=1$.

**Eckart frame**: $\sum m_i\mathbf r_i^0\times\mathbf r_i'=0$ for reference $\mathbf r_i^0$; its rotation angle is undefined at $\mathcal N=0$, where $\mathcal N^2=P^2+Q^2$, $P=\sum m(z^0x-x^0z)$, $Q=\sum m(x^0x+z^0z)$. The block formula makes the rotational block of $G$ at least $I^{-1}$, with $I$ the inertia tensor.

**Basis**: Hermite products in $x$, $q=q^0+\Lambda x$, with $\Lambda$ uncoupling the harmonic problem at the minimum $q^0$ of the potential $V$ (Hessian $F$); $\tilde G=\Lambda^{-1}G\Lambda^{-T}$. Integrals use Gauss–Hermite nodes.

### Error analysis

*Differentiation.* Jet arithmetic has no truncation error. Only rounding remains. Each sum or product adds an error of at most a modest multiple of the unit roundoff $\varepsilon_{\rm m}\approx10^{-16}$ times the sum of the magnitudes of its terms. Later operations carry this error along and can amplify it, most strongly when a cancellation is followed by a function close to its singular point, such as a square root near zero. Finite differences behave differently. Taylor expansion of the odd parts gives $f(2h)-f(-2h)=4hf'+\tfrac{16}6h^3f'''+\tfrac{64}{120}h^5f^{(5)}$ and $f(h)-f(-h)=2hf'+\tfrac26h^3f'''+\tfrac2{120}h^5f^{(5)}$, so
$$\frac{f(2h)-2f(h)+2f(-h)-f(-2h)}{2h^3}=f'''+\frac{h^2}4f^{(5)}+\dots$$
Errors of $\varepsilon_{\rm m}|f|$ in the four values add at most $3\varepsilon_{\rm m}|f|/h^3$. The total is smallest where $\tfrac12h|f^{(5)}|=9\varepsilon_{\rm m}|f|/h^4$, that is $h^5=18\,\varepsilon_{\rm m}|f/f^{(5)}|$, and it scales as $\varepsilon_{\rm m}^{2/5}$, which leaves about six digits. For a $U$ of half a wavenumber far from any singularity that would do. The weakness is that the best $h$ depends on $f^{(5)}$, which differs between coordinates and diverges where the map is singular, as $\sqrt{(1+\cos\theta)/2}$ regarded as a function of $\cos\theta$ does at linearity.

*Inversion.* A perturbation of $g$ gives $\delta G=-G\,\delta g\,G$, so $\|\delta G\|/\|G\|\le\kappa(g)\,\|\delta g\|/\|g\|$ with $\kappa$ the condition number. Rescaling a coordinate rescales a row and a column of $g$ and leaves the elementwise relative errors alone, so the relevant $\kappa$ is that of $g$ scaled to unit diagonal. It is large when the vectors $E_a$ are nearly dependent, which happens for nearly redundant coordinates, and also near a linear geometry if no body axis lies along the molecular axis, because two rotational vectors then become nearly parallel. Over 200 random geometries the largest deviations from (9) to (13) are $3\times10^{-15}$ for $G$ and $2\times10^{-15}$ for $U$, in units of $10^{-5}$ a.u., and $10^{-14}$ for $\ln\det g$, a quantity near 69. These are a few tens of roundoff units or less.

*Linear geometries.* For $\theta=\pi-\delta$ with small $\delta$, $c_h\approx\delta/2$, $s\approx\delta$, $c\approx-1$. Equations (9), (10) and (13) give $G_{\theta\theta}\to A+2b$, $G_{xx}\approx G_{\theta\theta}/\delta^2$ and $U_{\rho=1}\approx-G_{\theta\theta}/8\delta^2$. Together, $\tfrac12G_{xx}J_x^2+U\approx G_{\theta\theta}(\ell^2-\tfrac14)/2\delta^2$ for $J_x=\ell$, the centrifugal term of a two-dimensional bending oscillator in polar form. At $\delta=0$ the rotation about $x$ moves no atom, $\det g=0$, and step 4 fails. Near it $\psi\propto\delta^{|\ell|+1/2}$ for $\rho=1$, which is not smooth at $\delta=0$. For $\ell\ne0$ an expansion in Hermite functions converges to it only slowly. For $\ell=0$ the term $-G_{\theta\theta}/8\delta^2$ is attractive and its matrix elements diverge between functions that do not vanish at $\delta=0$, so that on a grid spurious levels fall without bound as nodes approach linearity. The weight $\rho=\sin\theta$ makes $U$ finite, but (8) obtains it from $L_{\theta\theta}$ as a difference of two terms of size $2/\delta^2$, so in the bisector frame, where the $x$ axis follows the molecular axis and the scaled $\kappa$ stays of order one, the absolute error of $U$ grows as $\varepsilon_{\rm m}G_{\theta\theta}/\delta^2$. With $G_{\theta\theta}\approx10^{-5}$ a.u. this is only of order $10^{-15}$ hartree at $\delta=10^{-3}$. In a frame whose axes are tilted against the molecular axis, such as the Eckart frame at $r_1\ne r_2$, the scaled $\kappa$ grows as $1/\delta^2$ and the error of $U$ as $1/\delta^4$; since $U$ does not depend on the frame, it is better evaluated in the bisector frame there. For quasilinear molecules the first concern is then the basis, which should have the correct power of $\delta$ built in, $\delta^{|\ell|}$ for $\rho=\sin\theta$. The method also fails where the map is not three times differentiable, and for an Eckart frame at $\mathcal N=0$.

*Propagation to levels.* To first order $\delta E=\langle\delta U\rangle+\tfrac12\int\partial_k\psi\,\delta G_{kl}\,\partial_l\psi$. If $\delta G$ lies between $-\lambda G$ and $\lambda G$ as a quadratic form, then $|\delta E|\le\max|\delta U|+\lambda\,\tfrac12\int\partial_k\psi\,G_{kl}\,\partial_l\psi$. With $\lambda$ of order $10^{-15}$ the operator contributes nothing visible to the error of the levels.

*Quadrature and basis.* An $m$-point Gauss–Hermite rule is exact for polynomials of degree $2m-1$. The grid has 14 points for each stretch and 24 for the bend, exact to degrees 27 and 47. The basis keeps $n_{\rm sym},n_{\rm anti}\le9$, $n_{\rm bend}\le18$ and $3(n_{\rm sym}+n_{\rm anti})+n_{\rm bend}\le27$. Products of two basis functions have degree at most 18 and 36, so the overlap is exactly the unit matrix, and products of two derivatives have degree at most 20 and 38. Even for the highest functions the Taylor terms of $\tilde G$ are integrated exactly to degree 7 in a stretch and 9 in the bend. The remainder makes the method not strictly variational, and all nodes must lie inside the domain of the map. Truncation of the basis is probed by lowering the bound from 27 to 24 on the same grid, which leaves the highest bend quantum number at 18. Comparing coordinate sets, whose bases span different spaces and whose nodes lie at different geometries, probes truncation and quadrature error together. The Hessian $F$ is taken by finite differences, and its error alters only the choice of basis, not the operator.

### Worked example: bent TiO$_2$

The chosen inputs, roughly typical of the molecule, are $m_0=47.948$ u $=87403.86$ and $m_1=m_2=15.995$ u $=29157.10$, $r_e=3.12$ bohr, $\theta_e=112^\circ=1.954769$ rad, and the model potential
$$V=\sum_jD\left(1-e^{-a\Delta r_j}\right)^2+k_{12}\Delta r_1\Delta r_2+\tfrac12k_\theta\Delta\theta^2$$
with $D=0.25$, $a=0.9$, $k_{12}=0.05$, $k_\theta=0.2$ in atomic units. One hartree is 219474.631 cm$^{-1}$.

At equilibrium $1/\mu=1/29157.10+1/87403.86=4.573810\times10^{-5}$, $A=2(4.573810\times10^{-5})/3.12^2=9.397211\times10^{-6}$ and $b=1/(87403.86\times3.12^2)=1.175331\times10^{-6}$. The algorithm returns $U=4.402868\times10^{-7}$ hartree $=0.09663$ cm$^{-1}$ for $\rho=\sin\theta$, which by (12) is $-bc$; the ratio to $b$ gives $c=-0.374607$. Equation (9) predicts
$$G_{\theta\theta}=9.397211\times10^{-6}+2(4.402868\times10^{-7})=1.027778\times10^{-5},$$
$$G_{yy}=\tfrac14\left[9.397211\times10^{-6}-2(4.402868\times10^{-7})\right]=2.129159\times10^{-6},$$
and both are the computed values. With $\csc^2\theta=1/(1-0.374607^2)=1.163237$, the first form of (13) gives
$$U_{\rho=1}=2.201434\times10^{-7}-\tfrac18(1.027778\times10^{-5})(2.163237)=-2.55902\times10^{-6},$$
or $-0.56164$ cm$^{-1}$, again as computed. The element $G_{\theta y}$, zero by symmetry, comes out as $-7.668\times10^{-24}$, which is zero to within rounding error. At the distorted point $r_1=3.30$, $r_2=3.00$ bohr, $\theta=100^\circ$, it is $-4.410\times10^{-7}$, negative because the longer bond has the smaller $a_j$, and $U_{\rho=1}=-0.51755$ cm$^{-1}$. This differs by 0.044 cm$^{-1}$ from the value at equilibrium; a single point, at which the two stretches partly cancel in $A$, does not bound the variation of $U$ in other directions.

The moments of inertia about $x,y,z$ are 106469.2, 496619.5 and 390150.3 $m_e$ bohr$^2$, and $106469.2+390150.3=496619.5$ as planarity requires. In the Eckart frame $G_{yy}/2=219474.631/(2\times496619.5)=0.22097$ cm$^{-1}$. In the bisector frame it is $\tfrac12(2.129159\times10^{-6})(219474.631)=0.23365$ cm$^{-1}$, larger as the block formula demands. The $x$ and $z$ values, 1.03070 and 0.28127 cm$^{-1}$, agree in the two frames.

The harmonic wavenumbers are 305.005 (bend), 924.885 (antisymmetric stretch) and 956.290 cm$^{-1}$ (symmetric stretch), reproduced in all three sets within $1.7\times10^{-4}$ cm$^{-1}$, the error of the numerical Hessian. The diagonal estimate $\sqrt{G_{33}F_{33}}$ of the bend is 314.7 cm$^{-1}$ in valence coordinates but 385.1 cm$^{-1}$ in Radau coordinates. The vibrational block of the Radau kinetic operator is diagonal, and the price is a strong stretch–bend coupling in the potential, because changing $\gamma$ at fixed $R_j$ changes the bond lengths. The transformation $\Lambda$ removes the quadratic part of this coupling.

With 520 functions and 4704 points the zero-point energies in cm$^{-1}$ are as follows.

| set | without $U$ | shift by $U$ | total |
|---|---|---|---|
| valence | 1091.2943 | −0.5621 | 1090.7322 |
| Radau | 1091.2816 | −0.5494 | 1090.7322 |
| SPF–cos | 1092.4046 | −1.6724 | 1090.7322 |

Each shift is close to $U$ at the minimum. For valence coordinates that is $-0.56164$. For the Radau set, $R=2.918265$ bohr and $\gamma=124.8356^\circ$ give $A'=2/(29157.10\times2.918265^2)=8.054\times10^{-6}$, $\csc^2\gamma=1.4843$ and $U=-8.054\times10^{-6}\times2.4843/8$ hartree $=-0.549$ cm$^{-1}$. For the third set (14) gives $-9.397211\times10^{-6}+4(4.402868\times10^{-7})=-7.636\times10^{-6}$ hartree $=-1.676$ cm$^{-1}$. The small remainders come from averaging $U$ over the ground state. Without $U$, valence and Radau coordinates differ by only $1091.2943-1091.2816=0.0127$ cm$^{-1}$ while both are wrong by more than half a wavenumber, so agreement to about 0.01 cm$^{-1}$ between two similar coordinate sets does not show that the operator is complete; the gap is visible only because the levels are converged far below it. The third set exposes the omission with a mismatch of 1.1103 cm$^{-1}$.

Above the ground state lie the bend at 304.4890, its overtones at 608.8427 and 913.0532, the antisymmetric stretch at 916.5485 and the symmetric stretch at 949.4014 cm$^{-1}$. The six levels agree with the valence values within $2.0\times10^{-6}$ cm$^{-1}$ (Radau) and $1.7\times10^{-5}$ cm$^{-1}$ (SPF–cos), and the smaller basis of 393 functions changes them by at most $3.2\times10^{-5}$ cm$^{-1}$. Both figures lie below the last digit quoted; they do not separate basis error from quadrature error. The level with three bend quanta lies $916.5485-913.0532=3.4953$ cm$^{-1}$ below the antisymmetric stretch, yet the mean quantum numbers show no mixing. The two states have opposite parity under exchange of the oxygen atoms, and no $J=0$ term connects them. For $J>0$ the vibrational factor of the $J_y$ Coriolis term is odd under exchange, as $G_{1y}=-G_{2y}$ at symmetric geometries shows, and symmetry then allows the coupling.

### What the numerical check tests

The numerical check first compares jet derivatives of a composite function up to third order with high-precision numerical derivatives; the largest error is $6.7\times10^{-16}$. It then compares the algorithm with (9) to (13), with the vibrational block and $U$ of the Radau operator, and with the frame independence of $G_{kl}$, $\det g$ and $U$ in the Eckart frame, at random geometries with unequal end masses (15.995 and 17.999 u); the statements $G_{k\alpha}=0$ and $G_{\alpha\beta}=(I^{-1})_{\alpha\beta}$ are checked at the reference geometry. The test of (4) as a whole goes back to the definition. For $\psi=f(q)\chi$, with $\chi=1$ or the $J=1$ function $\chi=(R\mathbf c)_Z$, the operator with $\rho=1$ expands to
$$T\psi=-\tfrac12\left[(G_{kl}f_{kl}+\partial_kG_{kl}f_l)\chi+(2G_{k\alpha}f_k+\partial_kG_{k\alpha}f)\,\partial_\alpha\chi+G_{\alpha\beta}f\,\partial_\alpha\partial_\beta\chi\right]+Uf\chi,$$
where $\partial_\alpha\chi=(R(\mathbf e_\alpha\times\mathbf c))_Z$. On the other side, $\Psi=\psi/(r_1r_2\sqrt{\sin\theta})$, which is $e^{-L/4}\psi$ up to a constant by (11), is written as a function of the nine laboratory coordinates, and $-\tfrac12\sum\nabla_i^2/m_i$ is applied by central differences in 60-digit arithmetic. The two sides agree in all eleven printed digits: $6.6926741959\times10^{-6}$ hartree for $J=0$, $-2.5591455806\times10^{-6}$ for $J=1$ in the bisector frame and $-2.3582992118\times10^{-6}$ in the Eckart frame. The two $J=1$ values differ from each other because $\chi$ is a different function in each frame: the Eckart axes turn relative to the bisector axes when $q$ changes. This test fixes the sign of the Coriolis term relative to the convention for $J_\alpha$. The last part computes the harmonic wavenumbers and the $J=0$ levels in the three coordinate sets, with and without $U$. Equation (14) is not compared point by point; it enters only through the size of the level shift.

## Calculated quantities

```
u = 1822.8885 m_e, hartree = 219474.631 cm^-1
masses: Ti 47.948 u = 87403.86 m_e, O 15.995 u = 29157.10 m_e; test mass 17.999 u
re = 3.12 bohr, theta_e = 112 deg = 1.954769 rad
D = 0.25 Eh, a = 0.9 1/bohr, k12 = 0.05 Eh/bohr^2, k_theta = 0.2 Eh/rad^2
jet: 20 coefficients, 84 terms per product
jet vs mpmath derivatives, max abs error = 6.7e-16
valence errors (G,U in 1e-5 au) G, lndet, U(1), U(sin): 3e-15 1e-14 2e-15 2e-15
Radau errors (1e-5 au) G, U: 1e-15 1e-15
Eckart-bisector diffs Gvib, lndet, U: 3e-15 1e-14 3e-15
test point: r1 = 3.30, r2 = 3.00 bohr, theta = 100 deg; T psi in Eh (unequal masses)
  J=0: AD 6.6926741959e-06, Cartesian 6.6926741959e-06
  J=1 bisector: AD -2.5591455806e-06, Cartesian -2.5591455806e-06
  J=1 Eckart: AD -2.3582992118e-06, Cartesian -2.3582992118e-06
equilibrium, Ti16O2, bisector frame, G in au:
  1/mu 4.573810e-05  A 9.397211e-06  b 1.175331e-06
  G11 4.573810e-05  G12 -4.285927e-06  G1t -3.400014e-06  G2t -3.400014e-06
  Gtt 1.027778e-05  G1y 1.700007e-06  G2y -1.700007e-06  Gty -7.668e-24
  Gxx 9.392386e-06  Gyy 2.129159e-06  Gzz 2.563115e-06  Gxz 0.000e+00
  ln det g 69.100777; U(rho=1) -2.559017e-06 Eh = -0.56164 cm^-1
  U(rho=sin) 4.402868e-07 Eh = 0.09663 cm^-1
test point, Ti16O2, bisector frame, G in au:
  1/mu 4.573810e-05  A 9.282021e-06  b 1.155671e-06
  G11 4.573810e-05  G12 -1.986734e-06  G1t -3.755775e-06  G2t -3.414341e-06
  Gtt 9.683382e-06  G1y 1.877888e-06  G2y -1.707171e-06  Gty -4.410e-07
  Gxx 7.014787e-06  Gyy 2.220165e-06  Gzz 2.969663e-06  Gxz 4.478e-07
  ln det g 69.288841; U(rho=1) -2.358139e-06 Eh = -0.51755 cm^-1
  U(rho=sin) 2.006802e-07 Eh = 0.04404 cm^-1
Gaa/2 at eq, bisector x,y,z (cm^-1): 1.03070 0.23365 0.28127
Gaa/2 at eq, Eckart   x,y,z (cm^-1): 1.03070 0.22097 0.28127
moments of inertia x,y,z (m_e bohr^2): 106469.2 496619.5 390150.3
GF harmonic bend, anti, sym (cm^-1): 305.005 924.885 956.290; half sum 1093.090
Radau eq: alpha 0.774477, R 2.918265 bohr, gamma 124.8356 deg
basis 520 (small 393) functions, grid 14x14x24 = 4704 points
valence: sqrt(G33 F33) 314.7; ZPE without U 1091.2943; shift by U -0.5621 cm^-1
  harmonic vs GF 9.0e-05, small vs full basis 3.2e-05, vs valence 0.0e+00 cm^-1
Radau: sqrt(G33 F33) 385.1; ZPE without U 1091.2816; shift by U -0.5494 cm^-1
  harmonic vs GF 1.1e-04, small vs full basis 2.9e-05, vs valence 2.0e-06 cm^-1
SPF-cos: sqrt(G33 F33) 314.7; ZPE without U 1092.4046; shift by U -1.6724 cm^-1
  harmonic vs GF 1.7e-04, small vs full basis 1.1e-05, vs valence 1.7e-05 cm^-1
ZPE mismatch valence/SPF-cos if U dropped = 1.1103 cm^-1
level: E valence, Radau, SPF-cos; E-E0 (cm^-1); exchange parity; <n_sym n_anti n_bend>
 0: 1090.7322 1090.7322 1090.7322; 0.0000; +1; 0.01 0.00 0.00
 1: 1395.2212 1395.2212 1395.2212; 304.4890; +1; 0.01 0.00 1.00
 2: 1699.5749 1699.5749 1699.5750; 608.8427; +1; 0.01 0.00 2.00
 3: 2003.7854 2003.7854 2003.7855; 913.0532; +1; 0.01 0.00 3.00
 4: 2007.2807 2007.2807 2007.2807; 916.5485; -1; 0.02 1.00 0.00
 5: 2040.1337 2040.1337 2040.1337; 949.4014; +1; 1.01 0.01 0.00
```
